# A Gaussian for an anion's tail and the hydride affinity: test program

```python
# Result under test: for an anion orbital tail exp(-kappa r), kappa = sqrt(2 EA),
# the normalized s Gaussian exp(-alpha r^2) of largest overlap has
# alpha = c kappa^2, c = 1/(4 x^2), where x solves
#   sqrt(pi) w(x) (3 + 18 x^2 + 8 x^4) = 14 x + 8 x^3,  w(x) = exp(x^2) erfc(x).
# The true leading density tail is exp(-2 kappa r)/r^2 for a neutral core.
# Hydride affinities EA = E(H) - E(H-) by full CI show the error made when
# diffuse functions are absent. Reference: a Hylleraas expansion in
# s = r1 + r2, t = r2 - r1, u = r12. Hartree atomic units unless labelled eV.
import math
import numpy as np
from scipy import constants
from scipy.integrate import quad, simpson
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfcx
from pyscf import gto

HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
affinity_input_ev = 0.75
kappa = math.sqrt(2 * affinity_input_ev / HARTREE_EV)


# ---------- Gaussian of largest overlap with the exponential ----------
def stationary_condition(x):
    return (math.sqrt(math.pi) * erfcx(x) * (3 + 18 * x**2 + 8 * x**4)
            - 14 * x - 8 * x**3)


x_best = brentq(stationary_condition, 0.3, 2.0, xtol=1e-13)
c_best = 1 / (4 * x_best**2)
alpha_fit = c_best * kappa**2


def overlap_by_quadrature(alpha, decay):
    norm = math.sqrt(decay**3 / math.pi) * (2 * alpha / math.pi)**0.75
    # y = decay * r makes the integration range independent of the decay
    value = quad(lambda y: y * y * math.exp(-y - alpha * y * y / decay**2),
                 0, 60, epsabs=1e-13, epsrel=1e-12, limit=200)[0]
    return 4 * math.pi * norm * value / decay**3


for decay in (kappa, 1.0):
    search = minimize_scalar(
        lambda q: -overlap_by_quadrature(math.exp(q), decay),
        bounds=(math.log(0.01 * decay**2), math.log(3 * decay**2)),
        method="bounded", options={"xatol": 1e-8})
    assert abs(math.exp(search.x) / decay**2 - c_best) < 2e-5

overlap_fit = overlap_by_quadrature(alpha_fit, kappa)
overlap_formula = (
    math.pi * math.sqrt(kappa**3 / math.pi) * (2 / math.pi)**0.75
    * alpha_fit**(-0.75)
    * (math.sqrt(math.pi) * erfcx(x_best) * (1 + 2 * x_best**2) - 2 * x_best))
assert abs(overlap_fit - overlap_formula) < 1e-9


def fitted_to_exponential_ratio(r):
    gaussian = (2 * alpha_fit / math.pi)**0.75 * math.exp(-alpha_fit * r * r)
    exponential = math.sqrt(kappa**3 / math.pi) * math.exp(-kappa * r)
    return overlap_fit * gaussian / exponential


# ---------- fit of exp(-kappa r)/r restricted to r > R ----------
def outer_fit(radius):
    r = np.linspace(radius, radius + 100, 10001)
    tail = np.exp(-kappa * r)  # r times the orbital

    def negative_score(log_alpha):
        gaussian = r * np.exp(-math.exp(log_alpha) * r**2)
        return -(simpson(tail * gaussian, x=r)**2
                 / simpson(gaussian**2, x=r) / simpson(tail**2, x=r))

    result = minimize_scalar(negative_score, method="bounded",
                             bounds=(math.log(1e-3), math.log(0.5)),
                             options={"xatol": 1e-7})
    return math.exp(result.x)


outer_radii = (0.0, 3.0, 6.0, 9.0)
outer_exponents = [outer_fit(radius) for radius in outer_radii]
assert all(a > b for a, b in zip(outer_exponents, outer_exponents[1:]))


# ---------- Hylleraas reference; polynomials are {(s,t,u powers): coeff} ----
def multiply(first, second):
    out = {}
    for a, ca in first.items():
        for b, cb in second.items():
            key = (a[0] + b[0], a[1] + b[1], a[2] + b[2])
            out[key] = out.get(key, 0.0) + ca * cb
    return out


def integrate(poly):
    # integral over 0 < t < u < s with weight exp(-2 s)
    total = 0.0
    for (a, b, c), coeff in poly.items():
        n = a + b + c + 2
        total += (coeff * math.factorial(n)
                  / ((b + 1) * (b + c + 2) * 2.0**(n + 1)))
    return total


def derivatives(powers):
    i, j, k = powers
    ds = {(i, j, k): -1.0}
    if i:
        ds[(i - 1, j, k)] = float(i)
    dt = {(i, j - 1, k): float(j)} if j else {}
    du = {(i, j, k - 1): float(k)} if k else {}
    return ds, dt, du


volume = {(2, 0, 1): 1.0, (0, 2, 1): -1.0}
cross_s = {(1, 0, 2): 1.0, (1, 2, 0): -1.0}
cross_t = {(2, 1, 0): 1.0, (0, 1, 2): -1.0}
potential = {(2, 0, 0): 1.0, (0, 2, 0): -1.0, (1, 0, 1): -4.0}
powers = [(i, 2 * j, k) for i in range(6) for j in range(3) for k in range(6)
          if i + 2 * j + k <= 5]
gradients = [derivatives(p) for p in powers]
size = len(powers)
kin, pot, ovl = (np.zeros((size, size)) for _ in range(3))
for m in range(size):
    for n in range(m + 1):
        pair = multiply({powers[m]: 1.0}, {powers[n]: 1.0})
        (ms, mt, mu), (ns, nt, nu) = gradients[m], gradients[n]
        value = sum(integrate(multiply(volume, multiply(a, b)))
                    for a, b in ((ms, ns), (mt, nt), (mu, nu)))
        value += sum(integrate(multiply(cross_s, multiply(a, b)))
                     for a, b in ((mu, ns), (ms, nu)))
        value += sum(integrate(multiply(cross_t, multiply(a, b)))
                     for a, b in ((mu, nt), (mt, nu)))
        kin[m, n] = kin[n, m] = value
        pot[m, n] = pot[n, m] = integrate(multiply(potential, pair))
        ovl[m, n] = ovl[n, m] = integrate(multiply(volume, pair))
scale = 1 / np.sqrt(np.diag(ovl))
kin, pot, ovl = (matrix * np.outer(scale, scale) for matrix in (kin, pot, ovl))


def hylleraas_energy(max_degree):
    keep = [n for n, p in enumerate(powers) if sum(p) <= max_degree]
    block = np.ix_(keep, keep)

    def energy(zeta):
        return eigh(zeta**2 * kin[block] + zeta * pot[block], ovl[block],
                    eigvals_only=True, subset_by_index=[0, 0])[0]

    return minimize_scalar(energy, bounds=(0.4, 1.4), method="bounded").fun


hylleraas_4, hylleraas_5 = hylleraas_energy(4), hylleraas_energy(5)
assert -1e-9 < hylleraas_4 - hylleraas_5 < 2e-4
affinity_reference_ev = (-0.5 - hylleraas_5) * HARTREE_EV
assert abs(affinity_reference_ev - affinity_input_ev) < 0.02


# ---------- full CI for two electrons in a Gaussian basis ----------
def solve_hydride(basis, radii=None):
    mol = gto.M(atom="H 0 0 0", basis={"H": basis}, charge=-1, spin=0,
                verbose=0)
    core = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    levels, orbitals = eigh(core, mol.intor("int1e_ovlp"))
    repulsion = mol.intor("int2e").reshape((len(levels),) * 4)
    for _ in range(4):
        repulsion = np.tensordot(repulsion, orbitals, axes=(0, 0))
    p, q = np.triu_indices(len(levels))
    row_p, row_q = p[:, None], q[:, None]
    weight = np.where(p == q, math.sqrt(0.5), 1.0)
    matrix = repulsion[row_p, p, row_q, q] + repulsion[row_p, q, row_q, p]
    matrix *= np.outer(weight, weight)
    matrix[np.diag_indices(len(p))] += levels[p] + levels[q]
    energy, vector = eigh(matrix, subset_by_index=[0, 0])
    if radii is None:
        return levels[0], energy[0]
    amplitude = np.zeros((len(levels), len(levels)))
    values = vector[:, 0] * np.where(p == q, 1.0, math.sqrt(0.5))
    amplitude[p, q] = values
    amplitude[q, p] = values
    density_matrix = 2 * amplitude @ amplitude.T
    assert abs(np.trace(density_matrix) - 2) < 1e-9
    points = np.array([[0.0, 0.0, r] for r in radii])
    phi = mol.eval_gto("GTOval_sph", points) @ orbitals
    density = np.einsum("gp,pq,gq->g", phi, density_matrix, phi)
    return levels[0], energy[0], density


def affinity_ev(basis):
    atom, anion = solve_hydride(basis)
    assert atom >= -0.5 - 1e-9 and anion > hylleraas_5
    return (atom - anion) * HARTREE_EV


def with_s_function(name, exponent):
    return list(gto.basis.load(name, "H")) + [[0, [exponent, 1.0]]]


def smallest_s_exponent(name):
    mol = gto.M(atom="H 0 0 0", basis=name, charge=-1, spin=0, verbose=0)
    return min(float(min(mol.bas_exp(shell))) for shell in range(mol.nbas)
               if mol.bas_angular(shell) == 0)


table = []
for letter in "dtq":
    name = "cc-pv" + letter + "z"
    plain = affinity_ev(name)
    fitted = affinity_ev(with_s_function(name, alpha_fit))
    augmented = affinity_ev("aug-" + name)
    table.append((letter.upper(), plain, fitted, augmented))
    assert (affinity_reference_ev - plain
            > 3 * abs(affinity_reference_ev - augmented))
    assert abs(affinity_reference_ev - fitted) < affinity_reference_ev - plain
assert table[0][1] < table[1][1] < table[2][1]

# control: one added s function deep inside the range cc-pVTZ already spans
# gains far less than the fitted one; the gain rises gradually as the added
# exponent falls from 1.0 to the best value, near 0.02
compact_exponent = 1.0
affinity_compact = affinity_ev(with_s_function("cc-pvtz", compact_exponent))
optimum = minimize_scalar(
    lambda q: solve_hydride(with_s_function("cc-pvtz", math.exp(q)))[1],
    bounds=(math.log(0.004), math.log(0.08)), method="bounded",
    options={"xatol": 1e-4})
alpha_variational = math.exp(optimum.x)
affinity_variational = affinity_ev(
    with_s_function("cc-pvtz", alpha_variational))
plain_t, fitted_t = table[1][1], table[1][2]
gain_fitted = fitted_t - plain_t
gain_compact = affinity_compact - plain_t
gain_variational = affinity_variational - plain_t
assert gain_fitted > 3 * abs(gain_compact)
assert gain_fitted > 0.5 * gain_variational

# ---------- decay law of the correlated hydride density ----------
rich_basis = ([[0, [0.006 * 2.3**k, 1.0]] for k in range(12)]
              + [[1, [0.012 * 2.4**k, 1.0]] for k in range(7)]
              + [[2, [0.030 * 2.5**k, 1.0]] for k in range(4)])
r_inner, r_outer = 7.0, 13.0
atom_rich, anion_rich, density = solve_hydride(rich_basis, (r_inner, r_outer))
assert anion_rich > hylleraas_5
affinity_rich_ev = (atom_rich - anion_rich) * HARTREE_EV
slope_computed = math.log(density[0] / density[1]) / (r_outer - r_inner)
slope_exponential = 2 * kappa
slope_with_power = (2 * kappa
                    + 2 * math.log(r_outer / r_inner) / (r_outer - r_inner))
assert abs(slope_with_power / slope_computed - 1) < 0.06
assert abs(slope_exponential / slope_computed - 1) > 0.20

# ---------- output ----------
print(f"Input affinity: {affinity_input_ev:.2f} eV")
print(f"Input affinity: {affinity_input_ev / HARTREE_EV:.6f} hartree")
print(f"Orbital decay constant kappa: {kappa:.5f} a0^-1")
print(f"Density decay constant 2 kappa: {2 * kappa:.5f} a0^-1")
print(f"Root x of stationary condition: {x_best:.6f} (no unit)")
print(f"Coefficient c = alpha/kappa^2: {c_best:.6f} (no unit)")
print(f"Fitted Gaussian exponent alpha: {alpha_fit:.5f} a0^-2")
print(f"Largest overlap S: {overlap_fit:.5f} (no unit)")
print(f"Least-squares residual 1-S^2: {1 - overlap_fit**2:.5f} (no unit)")
print(f"rms radius, exponential: {math.sqrt(3) / kappa:.3f} a0")
print(f"rms radius, Gaussian: {math.sqrt(3 / (4 * alpha_fit)):.3f} a0")
for r in (5, 10, 15, 20, 25):
    print(f"Fitted Gaussian/exponential at r = {r} a0: "
          f"{fitted_to_exponential_ratio(r):.4f} (no unit)")
for radius, exponent in zip(outer_radii, outer_exponents):
    print(f"Exponent fitting exp(-kappa r)/r for r > {radius:.0f} a0: "
          f"{exponent:.5f} a0^-2")
print(f"Density slope, full CI, {r_inner:.0f} to {r_outer:.0f} a0: "
      f"{slope_computed:.4f} a0^-1")
print(f"Density slope, exponential with r^-2: {slope_with_power:.4f} a0^-1")
print(f"Density slope, pure exponential: {slope_exponential:.4f} a0^-1")
print(f"Affinity, even-tempered s,p,d basis: {affinity_rich_ev:.4f} eV")
print(f"Hylleraas H- energy, degree 4: {hylleraas_4:.6f} hartree")
print(f"Hylleraas H- energy, degree 5: {hylleraas_5:.6f} hartree")
print(f"Number of Hylleraas terms, degree 5: {size}")
print(f"Reference affinity: {affinity_reference_ev:.4f} eV")
for letter, plain, fitted, augmented in table:
    for label, value in ((f"cc-pV{letter}Z", plain),
                         (f"cc-pV{letter}Z + fitted s", fitted),
                         (f"aug-cc-pV{letter}Z", augmented)):
        print(f"{label}: affinity {value:.3f} eV, error "
              f"{value - affinity_reference_ev:.3f} eV")
print(f"Smallest s exponent, cc-pVTZ: "
      f"{smallest_s_exponent('cc-pvtz'):.5f} a0^-2")
print(f"Smallest s exponent, aug-cc-pVTZ: "
      f"{smallest_s_exponent('aug-cc-pvtz'):.5f} a0^-2")
print(f"Best added s exponent, cc-pVTZ: {alpha_variational:.4f} a0^-2")
print(f"Affinity, cc-pVTZ + best s: {affinity_variational:.3f} eV")
print(f"Compact control exponent: {compact_exponent:.1f} a0^-2")
print(f"Affinity, cc-pVTZ + compact s: {affinity_compact:.3f} eV")
print(f"Affinity gain from fitted s, cc-pVTZ: {gain_fitted:.3f} eV")
print(f"Affinity gain from best s, cc-pVTZ: {gain_variational:.3f} eV")
print(f"Affinity gain from compact s, cc-pVTZ: {gain_compact:.3f} eV")
print("verified")
```

Output:

```
Input affinity: 0.75 eV
Input affinity: 0.027562 hartree
Orbital decay constant kappa: 0.23478 a0^-1
Density decay constant 2 kappa: 0.46957 a0^-1
Root x of stationary condition: 0.960562 (no unit)
Coefficient c = alpha/kappa^2: 0.270950 (no unit)
Fitted Gaussian exponent alpha: 0.01494 a0^-2
Largest overlap S: 0.97840 (no unit)
Least-squares residual 1-S^2: 0.04272 (no unit)
rms radius, exponential: 7.377 a0
rms radius, Gaussian: 7.086 a0
Fitted Gaussian/exponential at r = 5 a0: 1.0336 (no unit)
Fitted Gaussian/exponential at r = 10 a0: 1.0906 (no unit)
Fitted Gaussian/exponential at r = 15 a0: 0.5454 (no unit)
Fitted Gaussian/exponential at r = 20 a0: 0.1292 (no unit)
Fitted Gaussian/exponential at r = 25 a0: 0.0145 (no unit)
Exponent fitting exp(-kappa r)/r for r > 0 a0: 0.12658 a0^-2
Exponent fitting exp(-kappa r)/r for r > 3 a0: 0.03376 a0^-2
Exponent fitting exp(-kappa r)/r for r > 6 a0: 0.01834 a0^-2
Exponent fitting exp(-kappa r)/r for r > 9 a0: 0.01255 a0^-2
Density slope, full CI, 7 to 13 a0: 0.6722 a0^-1
Density slope, exponential with r^-2: 0.6759 a0^-1
Density slope, pure exponential: 0.4696 a0^-1
Affinity, even-tempered s,p,d basis: 0.7438 eV
Hylleraas H- energy, degree 4: -0.527670 hartree
Hylleraas H- energy, degree 5: -0.527707 hartree
Number of Hylleraas terms, degree 5: 34
Reference affinity: 0.7540 eV
cc-pVDZ: affinity -0.801 eV, error -1.555 eV
cc-pVDZ + fitted s: affinity 0.437 eV, error -0.317 eV
aug-cc-pVDZ: affinity 0.672 eV, error -0.082 eV
cc-pVTZ: affinity -0.095 eV, error -0.849 eV
cc-pVTZ + fitted s: affinity 0.585 eV, error -0.169 eV
aug-cc-pVTZ: affinity 0.728 eV, error -0.026 eV
cc-pVQZ: affinity 0.176 eV, error -0.578 eV
cc-pVQZ + fitted s: affinity 0.652 eV, error -0.102 eV
aug-cc-pVQZ: affinity 0.740 eV, error -0.014 eV
Smallest s exponent, cc-pVTZ: 0.10270 a0^-2
Smallest s exponent, aug-cc-pVTZ: 0.02526 a0^-2
Best added s exponent, cc-pVTZ: 0.0199 a0^-2
Affinity, cc-pVTZ + best s: 0.596 eV
Compact control exponent: 1.0 a0^-2
Affinity, cc-pVTZ + compact s: -0.085 eV
Affinity gain from fitted s, cc-pVTZ: 0.680 eV
Affinity gain from best s, cc-pVTZ: 0.692 eV
Affinity gain from compact s, cc-pVTZ: 0.010 eV
verified
```
